# Quadratic and Cubic Selectivity Loss from Growing Hemispherical Nuclei: verification in Python

```python
"""
Selectivity loss in area-selective deposition by hemispherical nuclei.

Result under test: with S = (tG - tN)/(tG + tN) and x = tN/tG,
  pre-existing defects:  x = pi G^2 N0 n^2      (covered fraction)
  constant generation:   x = pi G^2 J n^3 / 3   (covered fraction)
and 1 - S = 2x/(1+x), so 1 - S rises as n^2 or n^3 while x << 1.
If t is the deposited amount, the prefactors become 2 pi/3 and pi/6.

Symbols: tG, tN deposition on growth and non-growth area; n cycles;
G radial growth per cycle (nm); N0 defect density (nm^-2);
J defect generation rate (nm^-2 per cycle).
Lengths are in nm throughout; densities are printed in cm^-2.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)
NM2_PER_CM2 = 1e14
G = 0.05
N0 = 1e10 / NM2_PER_CM2
J = 3e8 / NM2_PER_CM2
n_ref = 100


# Derived formulas
def x_pre(n):
    return np.pi * G**2 * N0 * n**2


def x_gen(n):
    return np.pi * G**2 * J * n**3 / 3


def amount_pre(n):
    return 2 * np.pi / 3 * G**2 * N0 * n**2


def amount_gen(n):
    return np.pi / 6 * G**2 * J * n**3


def loss(x):
    return 2 * x / (1 + x)


# Definitions, evaluated numerically
def selectivity(t_growth, t_non):
    return (t_growth - t_non) / (t_growth + t_non)


def summed_area(n, density, rate, r_start=0.0):
    """Sum of footprints per unit area, by integration over ages."""
    def disc(age):
        return np.pi * (r_start + G * age)**2
    return density * disc(n) + rate * quad(disc, 0, n)[0]


def summed_volume(n, density, rate):
    """Sum of hemisphere volumes per area, each by slicing in height."""
    def volume(age):
        r = G * age
        return quad(lambda z: np.pi * (r*r - z*z), 0, r)[0]
    return density * volume(n) + rate * quad(volume, 0, n)[0]


def log_slope(f, n, h=1e-3):
    up, down = n * (1 + h), n * (1 - h)
    return np.log(f(up) / f(down)) / np.log(up / down)


# Test 1: pixel measurement of explicitly placed separate hemispheres
def separated_centres(count, box, spacing):
    points = []
    for _ in range(100000):
        trial = rng.random(2) * box
        if points:
            d = np.abs(np.array(points) - trial)
            d = np.minimum(d, box - d)
            if np.min(np.sum(d*d, axis=1)) < spacing**2:
                continue
        points.append(trial)
        if len(points) == count:
            return np.array(points)
    raise RuntimeError("could not place the nuclei")


def measure_map(centres, radii, box, pixels=1000):
    axis = (np.arange(pixels) + 0.5) * box / pixels
    height2 = np.zeros((pixels, pixels))
    for (cx, cy), r in zip(centres, radii):
        if r <= 0:
            continue
        dx = np.abs(axis - cx)
        dy = np.abs(axis - cy)
        dx = np.minimum(dx, box - dx)
        dy = np.minimum(dy, box - dy)
        np.maximum(height2, (r*r - dx*dx)[:, None] - (dy*dy)[None, :],
                   out=height2)
    return np.mean(height2 > 0), np.mean(np.sqrt(height2))


box = 400.0
n_late = 200
count_pre = round(N0 * box**2)
count_gen = round(J * box**2 * n_late)
centres_pre = separated_centres(count_pre, box, 2 * G * n_late)
centres_gen = separated_centres(count_gen, box, 2 * G * n_late)
births = (np.arange(count_gen) + 0.5) / (J * box**2)
measured = {}
for n in (n_ref, n_late):
    maps = (("pre", centres_pre, np.full(count_pre, G * n),
             x_pre, amount_pre),
            ("gen", centres_gen, G * (n - births), x_gen, amount_gen))
    for name, centres, radii, cover_law, amount_law in maps:
        cover, thickness = measure_map(centres, radii, box)
        S_cover = selectivity(1.0, cover)
        S_amount = selectivity(G * n, thickness)
        # 1 percent allows for the finite pixel size
        assert abs((1 - S_cover) / loss(cover_law(n)) - 1) < 0.01
        assert abs((1 - S_amount) / loss(amount_law(n)) - 1) < 0.01
        measured[name, n] = ((1 - S_cover) / (1 + S_cover),
                             (1 - S_amount) / (1 + S_amount))
map_exponent = {}
for name, power in (("pre", 2), ("gen", 3)):
    for k, kind in enumerate(("cover", "amount")):
        ratio = measured[name, n_late][k] / measured[name, n_ref][k]
        slope = np.log(ratio) / np.log(n_late / n_ref)
        map_exponent[name, kind] = slope
        assert abs(slope - power) < 0.02

# Test 2: local exponent of 1 - S, and the mixed case
def loss_numeric(n, density, rate):
    return 1 - selectivity(1.0, summed_area(n, density, rate))


slope_pre = log_slope(lambda n: loss_numeric(n, N0, 0), n_ref)
slope_gen = log_slope(lambda n: loss_numeric(n, 0, J), n_ref)
assert abs(slope_pre - 2 / (1 + x_pre(n_ref))) < 1e-5
assert abs(slope_gen - 3 / (1 + x_gen(n_ref))) < 1e-5
cross_cover = brentq(lambda n: summed_area(n, N0, 0)
                     - summed_area(n, 0, J), 10, 1000)
cross_amount = brentq(lambda n: summed_volume(n, N0, 0)
                      - summed_volume(n, 0, J), 10, 1000)
assert abs(cross_cover - 3 * N0 / J) < 1e-6
assert abs(cross_amount - 4 * N0 / J) < 1e-6
slope_mixed = log_slope(lambda n: summed_area(n, N0, J), cross_cover)
assert abs(slope_mixed - 2.5) < 1e-5

# Test 3: cycles allowed before S falls to the target
S_target = 0.99
x_target = (1 - S_target) / (1 + S_target)
limit_pre = np.sqrt(x_target / (np.pi * G**2 * N0))
limit_gen = np.cbrt(3 * x_target / (np.pi * G**2 * J))
for limit, density, rate in ((limit_pre, N0, 0), (limit_gen, 0, J)):
    root = brentq(lambda n: loss_numeric(n, density, rate)
                  - (1 - S_target), 1, 1000)
    assert abs(root - limit) < 1e-6


# Test 4: overlap of randomly placed nuclei, seen by random probe points
def overlap_thickness(n, density, rate):
    """Mean height of the union of hemispheres, slice by slice."""
    def covered_at(z):
        area = density * np.pi * ((G*n)**2 - z*z)
        area += rate * quad(lambda a: np.pi * ((G*a)**2 - z*z),
                            z / G, n)[0]
        return 1 - np.exp(-area)
    return quad(covered_at, 0, G * n)[0]


def probe(n, density, rate, trials=200000):
    reach = G * n
    mean_count = (density + rate * n) * np.pi * reach**2
    counts = rng.poisson(mean_count, trials)
    owner = np.repeat(np.arange(trials), counts)
    distance2 = reach**2 * rng.random(owner.size)
    ages = n * rng.random(owner.size) if rate > 0 else n
    height2 = np.zeros(trials)
    np.maximum.at(height2, owner, (G * ages)**2 - distance2)
    return height2 > 0, np.sqrt(height2)


for n, density, rate, law in ((600, N0, 0, x_pre), (400, 0, J, x_gen)):
    hit, height = probe(n, density, rate)
    for sample, expected in (
            (hit, 1 - np.exp(-law(n))),
            (height, overlap_thickness(n, density, rate))):
        error = np.std(sample) / np.sqrt(sample.size)
        assert abs(np.mean(sample) - expected) < 4.5 * error
    # the case is strong enough to reject the formula without overlap
    assert law(n) - np.mean(hit) > 0.02

# Test 5: touching nuclei and empty pads in a random point pattern
pad = 50.0
cells = 900
side = pad * cells
points = rng.random((rng.poisson(N0 * side**2), 2)) * side
nearest = cKDTree(points, boxsize=side).query(points, k=2)[0][:, 1]
touching = 1 - np.exp(-N0 * np.pi * (2 * G * n_ref)**2)
assert abs(np.mean(nearest < 2 * G * n_ref) - touching) < 0.0025
occupancy = np.histogram2d(points[:, 0], points[:, 1], bins=cells,
                           range=[[0, side], [0, side]])[0]
empty_pad = np.exp(-N0 * pad**2)
assert abs(np.mean(occupancy == 0) - empty_pad) < 0.0025

# Test 6: other neglected effects
r_start = 0.3
seed_pre = summed_area(n_ref, N0, 0, r_start) / x_pre(n_ref)
seed_gen = summed_area(n_ref, 0, J, r_start) / x_gen(n_ref)
seed_slope_pre = log_slope(
    lambda n: summed_area(n, N0, 0, r_start), n_ref)
seed_slope_gen = log_slope(
    lambda n: summed_area(n, 0, J, r_start), n_ref)
r_ref = G * n_ref
assert abs(seed_slope_pre - 2 * r_ref / (r_start + r_ref)) < 1e-5
assert seed_slope_gen < 3
discrete = sum(J * np.pi * (G * age)**2
               for age in range(1, n_ref + 1)) / x_gen(n_ref)
assert abs(discrete - (1 + 1.5/n_ref + 0.5/n_ref**2)) < 1e-10


def hemisphere_volume(r):
    return quad(lambda z: np.pi * (r*r - z*z), 0, r)[0]


r_merged = brentq(lambda r: hemisphere_volume(r)
                  - 2 * hemisphere_volume(r_ref), r_ref, 2 * r_ref)
merge_factor = r_merged**2 / (2 * r_ref**2)
assert abs(merge_factor - 2**(-1/3)) < 1e-9
delay = 5
delay_factor = n_ref / (n_ref - delay)

# Worked example
print(f"radial growth G = {G:.3f} nm/cycle")
print(f"pre-existing defect density N0 = {N0*NM2_PER_CM2:.2e} cm^-2")
print(f"generation rate J = {J*NM2_PER_CM2:.2e} cm^-2 per cycle")
for n in (50, 100, 200):
    print(f"n = {n} cycles: oldest radius = film = {G*n:.2f} nm")
    print(f"  pre-existing: x = {x_pre(n):.6f}, "
          f"1-S = {loss(x_pre(n)):.6f}")
    print(f"  generated:    x = {x_gen(n):.6f}, "
          f"1-S = {loss(x_gen(n)):.6f}")
print(f"amount-based 1-S at {n_ref} cycles, pre-existing = "
      f"{loss(amount_pre(n_ref)):.6f}")
print(f"amount-based 1-S at {n_ref} cycles, generated = "
      f"{loss(amount_gen(n_ref)):.6f}")
print(f"exponents of x from height maps, {n_ref} to {n_late} cycles:")
for kind in ("cover", "amount"):
    print(f"  {kind}: pre-existing {map_exponent['pre', kind]:.3f}, "
          f"generated {map_exponent['gen', kind]:.3f}")
print(f"local exponent of 1-S at {n_ref} cycles: pre-existing "
      f"{slope_pre:.4f}, generated {slope_gen:.4f}")
print(f"both present: equal coverage at {cross_cover:.1f} cycles, "
      f"exponent of x there {slope_mixed:.3f}")
print(f"both present: equal amount at {cross_amount:.1f} cycles")
print(f"target S = {S_target:.2f}, allowed x = {x_target:.6f}")
print(f"  pre-existing: {limit_pre:.2f} cycles, "
      f"film {G*limit_pre:.3f} nm")
print(f"  generated:    {limit_gen:.2f} cycles, "
      f"film {G*limit_gen:.3f} nm")
print("neglected effects:")
for n in (n_ref, n_late):
    cut_pre = 1 - (1 - np.exp(-x_pre(n))) / x_pre(n)
    cut_gen = 1 - (1 - np.exp(-x_gen(n))) / x_gen(n)
    print(f"  overlap lowers coverage at {n} cycles: pre-existing "
          f"{100*cut_pre:.2f} %, generated {100*cut_gen:.2f} %")
print(f"  pre-existing nuclei touching another at {n_ref} cycles = "
      f"{100*touching:.2f} %")
print(f"  starting radius {r_start:.1f} nm, {n_ref} cycles:")
print(f"    coverage factor: pre-existing {seed_pre:.4f}, "
      f"generated {seed_gen:.4f}")
print(f"    exponent of x: pre-existing {seed_slope_pre:.3f}, "
      f"generated {seed_slope_gen:.3f}")
print(f"  discrete cycles, generated coverage factor = {discrete:.5f}")
print(f"  growth-area delay of {delay} cycles, amount ratio factor = "
      f"{delay_factor:.4f}")
print(f"  all pre-existing nuclei merged in pairs at {n_ref} cycles, coverage "
      f"factor = {merge_factor:.4f}")
print(f"  pad {pad:.0f} nm x {pad:.0f} nm: mean pre-existing defects = "
      f"{N0*pad**2:.3f}, chance of none = {empty_pad:.4f}")
print("all tests passed")
```

Output:

```
radial growth G = 0.050 nm/cycle
pre-existing defect density N0 = 1.00e+10 cm^-2
generation rate J = 3.00e+08 cm^-2 per cycle
n = 50 cycles: oldest radius = film = 2.50 nm
  pre-existing: x = 0.001963, 1-S = 0.003919
  generated:    x = 0.000982, 1-S = 0.001962
n = 100 cycles: oldest radius = film = 5.00 nm
  pre-existing: x = 0.007854, 1-S = 0.015586
  generated:    x = 0.007854, 1-S = 0.015586
n = 200 cycles: oldest radius = film = 10.00 nm
  pre-existing: x = 0.031416, 1-S = 0.060918
  generated:    x = 0.062832, 1-S = 0.118235
amount-based 1-S at 100 cycles, pre-existing = 0.010417
amount-based 1-S at 100 cycles, generated = 0.007823
exponents of x from height maps, 100 to 200 cycles:
  cover: pre-existing 2.001, generated 3.003
  amount: pre-existing 2.000, generated 3.001
local exponent of 1-S at 100 cycles: pre-existing 1.9844, generated 2.9766
both present: equal coverage at 100.0 cycles, exponent of x there 2.500
both present: equal amount at 133.3 cycles
target S = 0.99, allowed x = 0.005025
  pre-existing: 79.99 cycles, film 3.999 nm
  generated:    86.17 cycles, film 4.308 nm
neglected effects:
  overlap lowers coverage at 100 cycles: pre-existing 0.39 %, generated 0.39 %
  overlap lowers coverage at 200 cycles: pre-existing 1.55 %, generated 3.08 %
  pre-existing nuclei touching another at 100 cycles = 3.09 %
  starting radius 0.3 nm, 100 cycles:
    coverage factor: pre-existing 1.1236, generated 1.1908
    exponent of x: pre-existing 1.887, generated 2.831
  discrete cycles, generated coverage factor = 1.01505
  growth-area delay of 5 cycles, amount ratio factor = 1.0526
  all pre-existing nuclei merged in pairs at 100 cycles, coverage factor = 0.7937
  pad 50 nm x 50 nm: mean pre-existing defects = 0.250, chance of none = 0.7788
all tests passed
```
